# Subcritical escape and read disturb in a spin-torque junction

**Conventions.** The free layer is one rigid unit vector $\mathbf m$ with magnetisation $M$, volume $V$ and easy axis $\hat{\mathbf z}$ along the layer normal. I write $z=m_z$. The anisotropy energy is $KV(1-z^2)$, so the anisotropy field is $B_k z\,\hat{\mathbf z}$ with $K=MB_k/2$, and $\Delta=KV/k_BT$. The magnitude of the gyromagnetic ratio is $\gamma$, the Gilbert damping is $\alpha$. The cell starts near $z=+1$, and positive current $I$ pushes it towards $z=-1$. The polariser also lies along $\hat{\mathbf z}$, and the torque is proportional to $I$.

## Problem 1. Turn the spin torque into a field

The equation of motion is

$$\dot{\mathbf m}=-\gamma B_k z\,\mathbf m\times\hat{\mathbf z}+\gamma b\,\mathbf m\times(\mathbf m\times\hat{\mathbf z})+\alpha\,\mathbf m\times\dot{\mathbf m},\qquad b\propto I .$$

Find the equation for $z$ alone and the current at which $z=+1$ loses stability.

### Solution

I call the first two terms on the right $\mathbf T$. Both are perpendicular to $\mathbf m$. Taking $\mathbf m\times$ of the whole equation and using $\mathbf m\times(\mathbf m\times\dot{\mathbf m})=-\dot{\mathbf m}$ gives

$$(1+\alpha^2)\,\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\mathbf T .$$

The $z$ component of $\mathbf m\times(\mathbf m\times\hat{\mathbf z})=z\mathbf m-\hat{\mathbf z}$ is $-(1-z^2)$, and that of $\mathbf m\times\hat{\mathbf z}$ is zero. Hence $T_z=-\gamma b(1-z^2)$ and $(\mathbf m\times\mathbf T)_z=\gamma B_k z(1-z^2)$. With

$$i=\frac{b}{\alpha B_k},\qquad \tau_D=\frac{1+\alpha^2}{\alpha\gamma B_k},$$

the polar motion becomes

$$\dot z=\frac{(1-z^2)(z-i)}{\tau_D}.$$

A real field $-hB_k\hat{\mathbf z}$ without current replaces $B_kz$ by $B_k(z-h)$ and gives the same equation with $h$ in place of $i$. So in the polar motion the torque acts as a reduced field $h=i$. The azimuth does not enter, because the system is axially symmetric.

Near $z=1$ I set $z=1-\delta$ and get $\dot\delta=-2(1-i)\delta/\tau_D$. The state is stable for $i<1$ and unstable for $i>1$. Since $b\propto I$, this identifies $i=I/I_{c0}$, where $I_{c0}$ is the critical current without thermal noise.

## Problem 2. Add thermal noise and find the barrier

Let $P(z,t)$ be the probability density in $z$. Assume isotropic diffusion on the sphere, with a strength that the current does not change. Find that strength and the barrier for $0\le i<1$.

### Solution

Equal steps in $z$ cover equal areas of the sphere, so isotropic diffusion gives the probability current

$$J=(1-z^2)\left[\frac{z-i}{\tau_D}P-D\,\frac{\partial P}{\partial z}\right],\qquad \frac{\partial P}{\partial t}=-\frac{\partial J}{\partial z}.$$

At $i=0$ the state without flow must be the Boltzmann density $P\propto e^{-\Delta(1-z^2)}$, for which $\partial P/\partial z=2\Delta zP$. Setting $J=0$ fixes

$$D=\frac{1}{2\Delta\,\tau_D}.$$

With current on, $J=0$ is solved by $P\propto e^{-u}$ with

$$u(z)=-\Delta(z-i)^2 .$$

This effective potential has its top at $z=i$. On the starting side its minimum is the end point $z=1$. The height in units of $k_BT$ is

$$u(i)-u(1)=\Delta(1-i)^2 .$$

The square comes from two effects together: current lifts the starting state and moves the top towards it.

## Problem 3. Get the prefactor

Calculate the mean time from $z=1$ to a target $z_a$ beyond the top, with $-1<z_a<i$, and evaluate it for large $\Delta$ at fixed $i$ and $z_a$, so that $\Delta(1-i)^2\gg1$ and $\Delta(i-z_a)^2\gg1$. Keep the first correction, to have a measure of the error.

### Solution

The mean first-passage time $\tau(z)$ obeys the backward equation

$$\frac{(1-z^2)(z-i)}{\tau_D}\,\tau'+D\left[(1-z^2)\tau'\right]'=-1,\qquad \tau(z_a)=0 .$$

Because $-Du'=(z-i)/\tau_D$, multiplying by $e^{-u}$ makes the left side a derivative:

$$D\left[(1-z^2)e^{-u}\tau'\right]'=-e^{-u}.$$

I integrate from $z$ to 1, where $(1-z^2)\tau'$ vanishes for a regular solution, and then from $z_a$ to 1:

$$\tau(1)=2\Delta\tau_D\int_{z_a}^{1}dz\,\frac{e^{u(z)}}{1-z^2}\int_z^1dz'\,e^{-u(z')} .$$

*Inner integral.* For $z$ near the top, the weight sits at $z'=1$. With $s=1-z'$,

$$-u(z')=\Delta(1-i)^2-2\Delta(1-i)s+\Delta s^2 .$$

I expand $e^{\Delta s^2}$ to first order and integrate over $s$ from 0 to $\infty$:

$$\int e^{-u}dz'\simeq\frac{e^{\Delta(1-i)^2}}{2\Delta(1-i)}\left[1+\frac{1}{2\Delta(1-i)^2}\right].$$

*Outer integral.* The factor $e^{u}=e^{-\Delta(z-i)^2}$ is a Gaussian of area $\sqrt{\pi/\Delta}$ and variance $1/(2\Delta)$. For $g=1/(1-z^2)$ I have $g''/g=(2+6z^2)/(1-z^2)^2$, so

$$\int\frac{e^{u}}{1-z^2}dz\simeq\sqrt{\frac{\pi}{\Delta}}\,\frac{1}{1-i^2}\left[1+\frac{1+3i^2}{2\Delta(1-i^2)^2}\right].$$

The product at leading order gives the escape rate $\Gamma=1/\tau(1)$:

$$\boxed{\;\Gamma(i)=\frac{1}{\tau_D}\sqrt{\frac{\Delta}{\pi}}\,(1-i^2)(1-i)\,e^{-\Delta(1-i)^2}\;}$$

Because $\Delta(i-z_a)^2\gg1$, the target lies many Gaussian widths beyond the top, and $z_a$ drops out to this order. The first correction multiplies the mean time by $1+\varepsilon$, where

$$\varepsilon=\frac{1}{2\Delta(1-i)^2}\left[1+\frac{1+3i^2}{(1+i)^2}\right].$$

As a check I put $\Delta=$ 100 and $i=$ 0.3 into the double integral. The numerical mean time divided by the leading formula is 1.019, and $1+\varepsilon$ is 1.018.

## Problem 4. From rate to read disturb

A read pulse of length $t_{\rm read}$ holds the current at $i<1$, with the polarity that favours reversal. Find the probability that it flips the cell, the probability of at least one flip in $N$ pulses, and the sensitivity to the read current. Assume that relaxation inside the well is fast compared with both the pulse and $1/\Gamma$.

### Solution

Under this assumption each short interval $dt$ carries the same escape probability $\Gamma\,dt$, whatever came before. The survival probability obeys $\dot S=-\Gamma S$ with $S(0)=1$. Therefore

$$\boxed{\;P=1-e^{-\Gamma(i)\,t_{\rm read}}\;}$$

For $N$ independent pulses, each starting from the same state, the survival probabilities multiply:

$$P_N=1-e^{-N\Gamma t_{\rm read}} .$$

When $\Gamma t_{\rm read}\ll1$, $P$ reduces to $\Gamma t_{\rm read}$. Its relative sensitivity is then that of the rate. Writing $(1-i^2)(1-i)=(1+i)(1-i)^2$, I find

$$\frac{d\ln\Gamma}{di}=2\Delta(1-i)+\frac{1}{1+i}-\frac{2}{1-i}.$$

## Problem 5. See why an in-plane cell has another exponent

Now let the easy axis and polariser lie along $\hat{\mathbf x}$ in the plane. The energy is $V(K\sin^2\varphi+K_dm_z^2)$ with $K_d\gg K$, where $\varphi$ is the in-plane angle. The torque is $\gamma b\,\mathbf m\times(\mathbf m\times\hat{\mathbf x})$. Damping and torque are so weak that the energy hardly changes during one orbit. Find the exponent of the escape rate from the well around $\varphi=0$.

### Solution

Here $\mathbf m$ circles many times before it escapes, so I follow the reduced energy $e=\sin^2\varphi+(K_d/K)m_z^2$. The saddle lies at $e=1$.

The torque gives $\dot m_z=\gamma b\,m_z\cos\varphi$ and $\dot\varphi=\gamma b\sin\varphi$. Its work per volume and time is

$$w=2\gamma b\cos\varphi\,(K_dm_z^2+K\sin^2\varphi)=2\gamma bKe\cos\varphi .$$

The damping loss, to leading order in $K/K_d$, is

$$\ell=\frac{4\alpha\gamma K_d^2m_z^2}{M}=\frac{4\alpha\gamma K_dK}{M}(e-\sin^2\varphi).$$

For small $e$ the orbit average of $e-\sin^2\varphi$ is $e/2$. Work and loss then balance at $b=\alpha K_d/M$, which defines $i=bM/(\alpha K_d)$ for this geometry. At general $e$ the ratio of work to loss per orbit is $i\,\eta(e)$ with

$$\eta(e)=\frac{e\oint\cos\varphi\,dt}{2\oint(e-\sin^2\varphi)\,dt}.$$

On the orbit $dt\propto d\varphi/\sqrt{e-\sin^2\varphi}$. The substitution $\sin\varphi=\sqrt e\sin\psi$ turns this into $dt\propto d\psi/\cos\varphi$, and

$$\eta(e)=\frac{\pi}{4}\left[\int_0^{\pi/2}\frac{\cos^2\psi\,d\psi}{\sqrt{1-e\sin^2\psi}}\right]^{-1}.$$

This gives $\eta(0)=1$ and $\eta(1)=\pi/4$.

Let $f$ be the probability per phase-space area. Without current, the state without flow is $f\propto e^{-\Delta e}$, which ties energy diffusion to the loss. The torque reduces the net downward drift by the factor $1-i\eta$, so

$$\frac{d\ln f}{de}=-\Delta\,[1-i\,\eta(e)] .$$

Integrating up to the saddle gives the exponent

$$\Delta(1-c\,i),\qquad c=\int_0^1\eta\,de=0.918.$$

The exponent is linear in $i$, and setting $c$ to 1 gives the shorthand $\Delta(1-i)$. In the axial cell the orbits are circles of constant $z$, and by Problem 1 the ratio of torque to damping on them is $i/z$. For $0<i<1$ it reaches 1 at $z=i$, which is therefore the top of the barrier. With $e=1-z^2$ the same integration up to the top gives

$$\Delta\int_i^1\left(1-\frac iz\right)2z\,dz=\Delta(1-i)^2,$$

the square of Problem 2.

## Problem 6. Predict a ramp measurement

The current rises from zero at constant rate $\dot I$. Find the probability that the axial cell has not yet switched at $i$. Then find what the shift of the median switching current with ramp rate says about $\Gamma$. Assume that the escape rate follows the instantaneous current.

### Solution

With $r=\dot I/I_{c0}$ I have $di=r\,dt$, so

$$\ln S(i)=-\frac1r\int_0^i\Gamma(i')\,di' .$$

In terms of $x=1-i'$ the integrand contains $(2x^2-x^3)e^{-\Delta x^2}$. Its integral from $x$ to $\infty$ is

$$A(x)=\frac{\sqrt\pi\,\mathrm{erfc}(\sqrt\Delta\,x)}{2\Delta^{3/2}}+\frac{e^{-\Delta x^2}}{\Delta}\left(x-\frac{x^2}{2}-\frac{1}{2\Delta}\right),$$

as differentiation confirms. Hence

$$\ln S(i)=-\frac{1}{r\tau_D}\sqrt{\frac{\Delta}{\pi}}\,\left[A(1-i)-A(1)\right].$$

The median $i_m$ follows from $S=1/2$, or

$$r\ln2=\int_0^{i_m}\Gamma\,di .$$

I differentiate this with respect to $r$ and obtain $\ln2=\Gamma(i_m)\,di_m/dr$. Multiplying by $r$ and restoring the units of current gives

$$\Gamma(I_m)=\frac{\dot I\,\ln2}{dI_m/d\ln\dot I}.$$

So the slope of the median against the logarithm of the ramp rate yields the escape rate at the median. This step used neither the form of $\Gamma$ nor the value of $I_{c0}$.

## Problem 7. Apply it to a 20 nm junction

A model perpendicular junction has a circular free layer of diameter 20 nm at 300 K. I assume a thickness of 2 nm, $M=$ 10⁶ A/m, a net perpendicular anisotropy field $B_k=$ 0.75 T, damping $\alpha=$ 0.01 and an electron $g$ factor of 2, so that $\gamma=e/m_e$ with $e$ the elementary charge. At a ramp of 1 mA/s the median switching current is 12 µA.

Find (a) $I_{c0}$, (b) the median at a ramp of 1 A/s, (c) the disturb probability for a read pulse of 6 µA and 20 ns, and for 10⁹ such pulses, and (d) the read current that keeps the total disturb over these pulses at 10⁻⁶.

### Solution

**Barrier and time scale.** The volume is $V=\pi t\,d^2/4$ for diameter $d$ and thickness $t$, and $K=MB_k/2$. Therefore

$$\Delta=\frac{MB_kV}{2k_BT}=56.9,\qquad \tau_D=0.758\ \text{ns}.$$

**(a) Critical current.** The unknown $I_{c0}$ enters both $i_m=I_m/I_{c0}$ and $r=\dot I/I_{c0}$. I eliminate it by writing $r=\dot I\,i_m/I_m$. The median condition then has one unknown:

$$\sqrt{\frac{\Delta}{\pi}}\;\frac{I_m}{\dot I\,\tau_D\,i_m}\left[A(1-i_m)-A(1)\right]=\ln2 .$$

Its numerical root is $i_m=$ 0.503, and so $I_{c0}=$ 23.9 µA. The given median lies well below the critical current because the ramp leaves time for thermal escape.

The remaining barrier at the median is $\Delta(1-i_m)^2=$ 14.1. The correction from Problem 3 is $\varepsilon=$ 0.063 there.

The relation of Problem 6 predicts a local slope of 0.993 µA per decade of ramp rate.

**(b) Fast ramp.** With $I_{c0}$ fixed, the median condition at the faster ramp gives $i_m=$ 0.651 and a median of 15.5 µA. The barrier left at this point is 6.94, and $\varepsilon$ has grown to 0.13. The faster ramp therefore leans harder on the high-barrier formula.

**(c) Read disturb.** The read current corresponds to $i=$ 0.251. The barrier falls from 56.9 to 31.9, and the boxed rate gives

$$\Gamma=5.57 × 10⁻⁵\ \text{s}^{-1}.$$

One pulse disturbs the cell with probability

$$P=1.11 × 10⁻¹².$$

Over all the pulses the probability is

$$P_N=0.00111.$$

The correction at this current is $\varepsilon=$ 0.028.

The sensitivity $i\,d\ln\Gamma/di$ equals 20.9. To first order, a read current higher by one per cent raises the single-pulse disturb by that many per cent.

The choice of exponent matters here. If I put the in-plane shorthand $\Delta(1-i)$ into this axial junction and kept the prefactor, I would understate the rate by the factor

$$e^{\Delta[(1-i)-(1-i)^2]}=e^{\Delta i(1-i)}=4.45 × 10⁴.$$

**(d) Allowed read current.** The budget requires

$$N\,\Gamma(i)\,t_{\rm read}=-\ln(1-P_N).$$

The root is $i=$ 0.172, which means a read current of 4.10 µA. This is the model junction's limit under the assumed layer parameters, with the given ramp median supplying the current scale.